**Sidewall area of a divided plate and the resulting gate-oxide stress**

The program tests the ratio $(N+1)/2$ between the total sidewall area of $N$ equal lines and that of the uncut, resist-covered plate. It builds voxel models and counts metal faces touching gas for eight values of $N$ from 1 to 100 and two metal thicknesses; further counts for 100 lines cover bare metal and a connecting bar. For $N=100$ the output gives 10100 µm² against 200 µm², a ratio of 50.5. It asserts that random trajectories reproduce the electron-access formula within 2%, and that a velocity integral reproduces the ion sidewall current. The Fowler-Nordheim current, a function of oxide field $F$, is asserted to agree within 10% with a numerical barrier and energy integral at the lines' field; the printed difference is 4.8%. With equal sidewall current density, the oxide fluences are 0.4 and 20.2 C/cm² for plate and joined lines, while the fields differ by a factor of only 1.19. An illustrative voltage-dependent source reduces the current ratio to 45.6.

## Numerical check

```python
# Result under test: cutting a resist-covered square plate into N separate lines
# multiplies its exposed sidewall area by (N + 1)/2, i.e. 50.5 for N = 100.
# side: plate side and line length; width: line width; thick: metal thickness (um).
# The second part sizes gate-oxide stress: field F (V/m), current density J (A/m2).
# Oxide and plasma parameters are rough typical values, not measured results.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

# ---------- geometry: count metal faces that touch gas ----------
VOXEL = 0.5  # um
GAS, INSULATOR, METAL, RESIST = 0, 1, 2, 3


def line_mask(number, width_um, length_um, gap_um):
    w, length, gap = (int(round(v / VOXEL)) for v in (width_um, length_um, gap_um))
    mask = np.zeros((number * w + (number - 1) * gap, length), dtype=bool)
    for i in range(number):
        start = i * (w + gap)
        mask[start:start + w, :] = True
    return mask


def exposed_area(mask, metal_layers=1, resist=True):
    footprint = np.pad(mask, 1)
    solid = np.zeros(footprint.shape + (metal_layers + 3,), dtype=np.int8)
    solid[:, :, 0] = INSULATOR
    for layer in range(1, metal_layers + 1):
        solid[:, :, layer][footprint] = METAL
    if resist:
        solid[:, :, metal_layers + 1][footprint] = RESIST
    faces = 0
    for axis in range(3):
        for step in (-1, 1):
            neighbour = np.roll(solid, step, axis=axis)
            faces += np.count_nonzero((solid == METAL) & (neighbour == GAS))
    return faces * VOXEL**2


side, width, thick, number, gap = 100.0, 1.0, 0.5, 100, 1.0
plate_area = 4 * side * thick
line_area = 2 * (width + side) * thick
lines_area = number * line_area
ratio = lines_area / plate_area

plate = line_mask(1, side, side, gap)
lines = line_mask(number, width, side, gap)
assert np.isclose(exposed_area(plate), plate_area)
assert np.isclose(exposed_area(line_mask(1, width, side, gap)), line_area)
assert np.isclose(exposed_area(lines), lines_area)
for n in (1, 2, 4, 5, 10, 20, 50, 100):
    cut = line_mask(n, side / n, side, gap)
    for layers in (1, 2):
        counted = exposed_area(cut, layers) / exposed_area(plate, layers)
        assert np.isclose(counted, (n + 1) / 2)

bare_ratio = (side**2 + lines_area) / (side**2 + plate_area)
counted_bare = exposed_area(lines, resist=False) / exposed_area(plate, resist=False)
assert np.isclose(counted_bare, bare_ratio)

bar_width = 1.0
bar_length = number * width + (number - 1) * gap
comb_area = lines_area + 2 * thick * (bar_width + bar_length - number * width)
bar = np.ones((lines.shape[0], int(round(bar_width / VOXEL))), dtype=bool)
assert np.isclose(exposed_area(np.hstack((lines, bar))), comb_area)

# ---------- shading of electrons and ions in the gaps ----------
resist_height = 1.0  # um
top_depth, low_depth = resist_height, resist_height + thick
electron_access = 1 - (np.hypot(gap, low_depth) - np.hypot(gap, top_depth)) / thick
rng = np.random.default_rng(7)
samples = 1_000_000
u = rng.random(samples)
azimuth = 2 * np.pi * rng.random(samples)
depth = rng.uniform(top_depth, low_depth, samples)
rise = gap * np.sqrt(u / (1 - u)) * np.cos(azimuth)
sampled_access = np.count_nonzero(rise > depth) / np.count_nonzero(rise > 0)
assert abs(sampled_access / electron_access - 1) < 0.02  # sampling noise

ion_current, ion_temperature, sheath_voltage = 3.0, 0.5, 50.0  # mA/cm2, eV, V
ion_side = ion_current * np.sqrt(ion_temperature / (4 * np.pi * sheath_voltage))
slope_rms = np.sqrt(ion_temperature / (2 * sheath_voltage))
mean_slope = quad(lambda s: s * np.exp(-s**2 / (2 * slope_rms**2))
                  / (slope_rms * np.sqrt(2 * np.pi)), 0, 12 * slope_rms)[0]
assert np.isclose(ion_side, ion_current * mean_slope, rtol=1e-6)
ion_angle = np.degrees(np.arctan(slope_rms))
cutoff_angle = np.degrees(np.arctan(gap / low_depth))
assert cutoff_angle > 5 * ion_angle

# ---------- tunnelling through the gate oxide ----------
q, h, hbar, m0 = const.e, const.h, const.hbar, const.m_e
barrier, mass_ratio = 3.1, 0.42  # eV, oxide mass / free mass
oxide_mass = mass_ratio * m0
fn_a = q**2 / (8 * np.pi * h * mass_ratio * barrier)
fn_b = 4 * np.sqrt(2 * oxide_mass * q) * barrier**1.5 / (3 * hbar)


def fn_current(field):
    return fn_a * field**2 * np.exp(-fn_b / field)


def field_for(current, law=fn_current):
    return brentq(lambda f: np.log(law(f) / current), 5e8, 2e9, rtol=1e-8)


energy = np.linspace(-1.0, 2.0, 601)  # eV below the emitter Fermi level
fraction = (np.arange(1000) + 0.5) / 1000


def wkb_exponent(field, depth_ev, permittivity=None):
    height = barrier + np.atleast_1d(depth_ev)[:, None]
    x = fraction * height / field
    excess = height * (1 - fraction)
    if permittivity is not None:
        excess = excess - q / (16 * np.pi * const.epsilon_0 * permittivity * x)
    root = np.sqrt(np.maximum(excess, 0))
    integral = root.mean(axis=1) * height[:, 0] / field
    return 2 * np.sqrt(2 * oxide_mass * q) * integral / hbar


def integrated_current(field, temperature=0.0, permittivity=None):
    if temperature > 0:
        kt = const.k * temperature / q
        supply = kt * np.logaddexp(0, energy / kt)
    else:
        supply = np.maximum(energy, 0)
    transmission = np.exp(-wkb_exponent(field, energy, permittivity))
    return 4 * np.pi * q**3 * m0 / h**3 * trapezoid(supply * transmission, energy)


oxide_nm, gate_um2, side_current, overetch = 5.0, 1.0, 0.1, 20.0
j_plate = side_current * 1e-3 * plate_area / gate_um2  # A/cm2
j_lines = side_current * 1e-3 * lines_area / gate_um2
f_plate, f_lines = field_for(j_plate * 1e4), field_for(j_lines * 1e4)
v_plate, v_lines = f_plate * oxide_nm * 1e-9, f_lines * oxide_nm * 1e-9
assert min(v_plate, v_lines) > barrier  # triangular barrier ends inside oxide
assert 1 < f_lines / f_plate < 1.3
assert np.isclose(wkb_exponent(f_lines, 0.0)[0], fn_b / f_lines, rtol=1e-3)
cold = integrated_current(f_lines)
error_high = abs(cold / fn_current(f_lines) - 1)
error_low = abs(integrated_current(f_lines / 2) / fn_current(f_lines / 2) - 1)
assert error_high < 0.10  # formula linearizes the exponent in energy
assert error_low < error_high

temperature, optical_permittivity = 350.0, 2.1
thermal_factor = integrated_current(f_lines, temperature) / cold
f_image = field_for(cold, lambda f: integrated_current(f, 0.0, optical_permittivity))
f_double = field_for(j_lines * 1e4 / 2)  # emitter supply twice as large
assert thermal_factor > 1 and f_image < f_lines and f_double < f_lines

# ---------- source loading and charging time ----------
source_voltage = 15.0  # V at which the illustrative linear source gives no current


def loaded_current(unloaded):
    def imbalance(f):
        available = unloaded * 1e4 * (1 - f * oxide_nm * 1e-9 / source_voltage)
        return fn_current(f) - available
    return fn_current(brentq(imbalance, 5e8, 2e9, rtol=1e-13)) / 1e4


loaded_plate, loaded_lines = loaded_current(j_plate), loaded_current(j_lines)
loaded_ratio = loaded_lines / loaded_plate
assert loaded_lines < j_lines and loaded_plate < j_plate
assert 1 < loaded_ratio < ratio

field_oxide_nm, oxide_permittivity = 500.0, 3.9
capacitance = const.epsilon_0 * oxide_permittivity * 1e-12 * (
    gate_um2 / (oxide_nm * 1e-9) + side**2 / (field_oxide_nm * 1e-9))
time_plate = capacitance * v_plate / (j_plate * gate_um2 * 1e-8)
time_lines = capacitance * v_lines / (j_lines * gate_um2 * 1e-8)
assert max(time_plate, time_lines) < 0.01 * overetch
breakdown_charge = 10.0  # C/cm2, rough
assert j_plate * overetch < breakdown_charge < loaded_lines * overetch


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Plate side and line length", side, "um")
show("Line width", width, "um")
show("Metal thickness", thick, "um")
show("Number of lines", number, "")
show("Plate sidewall area", plate_area, "um2")
show("One-line sidewall area", line_area, "um2")
show("All-lines sidewall area", lines_area, "um2", 5)
show("Sidewall area ratio", ratio, "")
show("Ratio without line ends", number * 2 * side * thick / plate_area, "")
show("One line / plate ratio", line_area / plate_area, "")
show("Ratio with resist removed", bare_ratio, "")
show("Gap between lines", gap, "um")
show("Connecting bar width", bar_width, "um")
show("Ratio with connecting bar", comb_area / plate_area, "")
show("Resist height", resist_height, "um")
show("Electron access in gap / open edge", electron_access, "", 3)
show("Ion current density on flat surface", ion_current, "mA/cm2")
show("Transverse ion temperature", ion_temperature, "eV")
show("Sheath voltage", sheath_voltage, "V")
show("Estimated ion sidewall current density", ion_side, "mA/cm2", 2)
show("Ion rms angle projected across gap", ion_angle, "degrees", 2)
show("Gap cutoff angle at metal foot", cutoff_angle, "degrees", 3)
show("Assumed net sidewall current density", side_current, "mA/cm2")
show("Gate oxide thickness", oxide_nm, "nm")
show("Gate oxide area", gate_um2, "um2")
show("Overetch time", overetch, "s")
show("Tunnel barrier", barrier, "eV")
show("Oxide mass / free mass", mass_ratio, "")
show("Oxide current density, plate", j_plate, "A/cm2", 3)
show("Oxide current density, joined lines", j_lines, "A/cm2", 3)
show("Fluence, plate", j_plate * overetch, "C/cm2", 3)
show("Fluence, joined lines", j_lines * overetch, "C/cm2", 3)
show("Rough charge to breakdown", breakdown_charge, "C/cm2", 2)
show("Oxide field, plate", f_plate / 1e8, "MV/cm", 3)
show("Oxide field, joined lines", f_lines / 1e8, "MV/cm", 3)
show("Oxide voltage, plate", v_plate, "V", 3)
show("Oxide voltage, joined lines", v_lines, "V", 3)
show("Field ratio, lines / plate", f_lines / f_plate, "", 3)
show("Tunnelling formula error, lines", 100 * error_high, "%", 2)
show("Temperature of use", temperature, "K")
show("Current factor from temperature, fixed field", thermal_factor, "", 3)
show("Optical permittivity for image force", optical_permittivity, "")
show("Field with image force, at lines' current integrated without it", f_image / 1e8, "MV/cm", 3)
show("Field with doubled electron supply, lines", f_double / 1e8, "MV/cm", 3)
show("Source zero-current voltage", source_voltage, "V")
show("Loaded oxide current density, plate", loaded_plate, "A/cm2", 3)
show("Loaded oxide current density, lines", loaded_lines, "A/cm2", 3)
show("Loaded current ratio", loaded_ratio, "", 3)
show("Loaded fluence, plate", loaded_plate * overetch, "C/cm2", 3)
show("Loaded fluence, lines", loaded_lines * overetch, "C/cm2", 3)
show("Field oxide thickness", field_oxide_nm, "nm")
show("Oxide relative permittivity", oxide_permittivity, "")
show("Charging time, plate", time_plate * 1e3, "ms", 2)
show("Charging time, joined lines", time_lines * 1e3, "ms", 2)
print("PASS")
```

Printed output:

```
Plate side and line length: 100 um
Line width: 1 um
Metal thickness: 0.5 um
Number of lines: 100
Plate sidewall area: 200 um2
One-line sidewall area: 101 um2
All-lines sidewall area: 10100 um2
Sidewall area ratio: 50.5
Ratio without line ends: 50
One line / plate ratio: 0.505
Ratio with resist removed: 1.971
Gap between lines: 1 um
Connecting bar width: 1 um
Ratio with connecting bar: 51
Resist height: 1 um
Electron access in gap / open edge: 0.223
Ion current density on flat surface: 3 mA/cm2
Transverse ion temperature: 0.5 eV
Sheath voltage: 50 V
Estimated ion sidewall current density: 0.085 mA/cm2
Ion rms angle projected across gap: 4 degrees
Gap cutoff angle at metal foot: 33.7 degrees
Assumed net sidewall current density: 0.1 mA/cm2
Gate oxide thickness: 5 nm
Gate oxide area: 1 um2
Overetch time: 20 s
Tunnel barrier: 3.1 eV
Oxide mass / free mass: 0.42
Oxide current density, plate: 0.02 A/cm2
Oxide current density, joined lines: 1.01 A/cm2
Fluence, plate: 0.4 C/cm2
Fluence, joined lines: 20.2 C/cm2
Rough charge to breakdown: 10 C/cm2
Oxide field, plate: 10.7 MV/cm
Oxide field, joined lines: 12.7 MV/cm
Oxide voltage, plate: 5.34 V
Oxide voltage, joined lines: 6.34 V
Field ratio, lines / plate: 1.19
Tunnelling formula error, lines: 4.8 %
Temperature of use: 350 K
Current factor from temperature, fixed field: 1.15
Optical permittivity for image force: 2.1
Field with image force, at lines' current integrated without it: 11.3 MV/cm
Field with doubled electron supply, lines: 12.3 MV/cm
Source zero-current voltage: 15 V
Loaded oxide current density, plate: 0.013 A/cm2
Loaded oxide current density, lines: 0.594 A/cm2
Loaded current ratio: 45.6
Loaded fluence, plate: 0.26 C/cm2
Loaded fluence, lines: 11.9 C/cm2
Field oxide thickness: 500 nm
Oxide relative permittivity: 3.9
Charging time, plate: 19 ms
Charging time, joined lines: 0.44 ms
PASS
```
